**Thermal threshold voltage: simple law, full Arrhenius model and neglected effects**

The program tests \(V_{\rm th}^2=\Gamma kT_0^2/(e\,E_aG_a)\), where \(\Gamma\) is the cooling coefficient, \(T_0\) the ambient temperature, \(E_a\) the activation energy, \(G_a\) the ambient conductance, \(k\) Boltzmann's constant and \(e\) Euler's number. It asserts that the numerical maximum of the steady voltage agrees with this law for the linearized exponent, and with the corresponding closed form for the full exponent. It also asserts the small-\(kT_0/E_a\) series, the presence of a turnover at \(E_a=4.1\,kT_0\) and its absence at \(3.9\,kT_0\), and the change of sign of the differential resistance. Integration of the heat balance in time confirms that the conductor settles 1% below the full-model threshold and runs away 1% and 10% above it. For rough niobium dioxide parameters the output gives 1.07 V from the law and 1.13 V from the full exponent. Field-assisted conduction, with escape only along the field and a relative permittivity of 45, lowers the threshold to 0.59 V, the largest correction among the neglected effects whose influence on the voltage is computed at 300 K. The program also prints the effects of lead resistance and a warmer ambient, each for ohmic conduction only, the temperature drop inside the film and the lateral healing length.

## Numerical verification

```python
"""Thermal threshold switching of a linearly cooled Arrhenius conductor.

Result under test:  Vth^2 = Gamma * k * T0^2 / (e * Ea * Ga)
  Gamma : cooling coefficient (W/K)      T0 : ambient temperature (K)
  Ea    : activation energy (J)          Ga : conductance at T0 (S)
  k     : Boltzmann constant             e  : Euler's number
The law follows from linearizing the Arrhenius exponent about T0.
It is compared with numerical maxima of the steady-state voltage, with the
full Arrhenius conductance, and with the time-dependent heat balance.
Effects outside the model are then sized for a niobium dioxide switch.
"""
import numpy as np
from scipy.constants import k, e as q, epsilon_0, pi
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar


def full_conductance(T, Ea, T0, Ga):
    return Ga * np.exp(Ea / k * (1 / T0 - 1 / T))


def linearized_conductance(T, Ea, T0, Ga):
    return Ga * np.exp(Ea * (T - T0) / (k * T0**2))


def law(Gamma, Ea, T0, Ga):
    return np.sqrt(Gamma * k * T0**2 / (np.e * Ea * Ga))


def highest_point(voltage_at, T0):
    """Numerical maximum of a steady-state voltage for T0 < T < 2 T0."""
    found = minimize_scalar(lambda x: -voltage_at(x * T0), method="bounded",
                            bounds=(1 + 1e-7, 2.0), options={"xatol": 1e-10})
    return found.x * T0, -found.fun


def turnover(conductance, Gamma, Ea, T0, Ga):
    return highest_point(
        lambda T: np.sqrt(Gamma * (T - T0) / conductance(T, Ea, T0, Ga)), T0)


# Rough, round parameters in the regime of a niobium dioxide switch
Ea, T0, Ga, Gamma = 0.25 * q, 300.0, 10e-6, 1e-6
thickness, side = 50e-9, 500e-9
permittivity, kappa = 45.0, 1.0          # relative; W/(m K)
lead_resistance, warm_ambient = 1e3, 358.0
transition_temperature = 1100.0
area = side**2
eps = k * T0 / Ea

# Linearized model: numerical maximum against the law
V_law = law(Gamma, Ea, T0, Ga)
rise_law = k * T0**2 / Ea
T_lin, V_lin = turnover(linearized_conductance, Gamma, Ea, T0, Ga)
assert abs(V_lin / V_law - 1) < 1e-9
assert abs((T_lin - T0) / rise_law - 1) < 1e-5
I_law = np.e * Ga * V_law
P_law = Gamma * rise_law
assert abs(V_lin * linearized_conductance(T_lin, Ea, T0, Ga) / I_law - 1) < 1e-5
assert abs(V_law * I_law / P_law - 1) < 1e-9

# Full Arrhenius model: numerical maximum against closed forms
T_full, V_full = turnover(full_conductance, Gamma, Ea, T0, Ga)
tau = (1 - np.sqrt(1 - 4 * eps)) / (2 * eps)
assert abs(T_full / (tau * T0) - 1) < 1e-6
assert abs(V_full / (V_law * tau * np.exp((1 - tau) / 2)) - 1) < 1e-9
I_full = V_full * full_conductance(T_full, Ea, T0, Ga)
assert T_full < transition_temperature

# Small-eps series of the voltage ratio; the remainder is of order eps^3
for small in (0.005, 0.01, 0.02):
    E_small = k * T0 / small
    ratio = (turnover(full_conductance, Gamma, E_small, T0, Ga)[1]
             / law(Gamma, E_small, T0, Ga))
    assert abs(ratio - (1 + small / 2 + 5 * small**2 / 8)) < 2 * small**3

# A turnover exists only for Ea > 4 k T0
grid = np.linspace(1.001, 20, 40000) * T0
for multiple, has_turnover in ((3.9, False), (4.1, True)):
    G_grid = full_conductance(grid, multiple * k * T0, T0, Ga)
    V_grid = np.sqrt(Gamma * (grid - T0) / G_grid)
    assert bool(np.any(np.diff(V_grid) < 0)) == has_turnover

# Differential resistance changes sign at the turnover
for shift, sign in ((-5.0, 1), (5.0, -1)):
    T_pair = T_full + shift + np.array([-0.01, 0.01])
    G_pair = full_conductance(T_pair, Ea, T0, Ga)
    V_pair = np.sqrt(Gamma * (T_pair - T0) / G_pair)
    I_pair = V_pair * G_pair
    assert np.sign(np.diff(V_pair)[0] / np.diff(I_pair)[0]) == sign


# Heating from ambient; time is in units of heat capacity / Gamma
def heat_up(V):
    def rate(s, y):
        T = y[0] * T0
        return [V**2 * full_conductance(T, Ea, T0, Ga) / (Gamma * T0)
                - (y[0] - 1)]

    def hot(s, y):
        return y[0] - 3
    hot.terminal = True
    return solve_ivp(rate, (0, 300), [1.0], events=hot, rtol=1e-8, atol=1e-10)


below = heat_up(0.99 * V_full)
assert below.status == 0 and below.y[0, -1] * T0 < T_full
T_settled = below.y[0, -1] * T0
G_settled = full_conductance(T_settled, Ea, T0, Ga)
assert abs((0.99 * V_full)**2 * G_settled / (Gamma * (T_settled - T0)) - 1) < 1e-5
delays = []
for factor in (1.01, 1.10):
    above = heat_up(factor * V_full)
    assert above.status == 1
    delays.append(above.t[-1])
assert delays[0] > delays[1]


# Field-assisted conduction: barrier lowering of a Coulomb trap
def barrier_lowering(field, eps_r):
    return np.sqrt(q**3 * field / (pi * epsilon_0 * eps_r))


field = V_full / thickness
lowering = barrier_lowering(field, permittivity)
coulomb = q**2 / (4 * pi * epsilon_0 * permittivity)
top = minimize_scalar(lambda x: (coulomb / (x * 1e-9) + q * field * x * 1e-9) / q,
                      bounds=(0.01, 100), method="bounded")
assert abs(top.fun * q / lowering - 1) < 1e-6


def field_assisted_threshold(eps_r):
    def voltage_at(T):
        def log_balance(V):
            return (np.log(V**2 * full_conductance(T, Ea, T0, Ga)
                           / (Gamma * (T - T0)))
                    + barrier_lowering(V / thickness, eps_r) / (k * T))
        return brentq(log_balance, 1e-9, 10, xtol=1e-13)
    return highest_point(voltage_at, T0)


assert abs(field_assisted_threshold(1e16)[1] / V_full - 1) < 1e-6
T_field, V_field = field_assisted_threshold(permittivity)
assert V_field < V_full


# Lead resistance, ohmic conduction only: maximum of the source voltage
def source_voltage(T):
    G = full_conductance(T, Ea, T0, Ga)
    return np.sqrt(Gamma * (T - T0) / G) * (1 + lead_resistance * G)


V_source = highest_point(source_voltage, T0)[1]

# Warmer ambient, same material
Ga_warm = full_conductance(warm_ambient, Ea, T0, Ga)
V_warm_law = law(Gamma, Ea, warm_ambient, Ga_warm)
V_warm_full = turnover(full_conductance, Gamma, Ea, warm_ambient, Ga_warm)[1]

# Temperature drop inside the uniformly heated film, faces held equal
P_full = V_full * I_full
inner_drop = P_full * thickness / (8 * kappa * area)
points = 99
step = thickness / (points + 1)
laplacian = (2 * np.eye(points) - np.eye(points, k=1) - np.eye(points, k=-1))
source = np.full(points, P_full / (area * thickness) * step**2 / kappa)
assert abs(np.linalg.solve(laplacian, source).max() / inner_drop - 1) < 1e-8
healing_length = np.sqrt(kappa * thickness * area / Gamma)

print("INPUTS (rough, round values)")
print(f"activation energy Ea           = {Ea / q:.3f} eV")
print(f"ambient temperature T0         = {T0:.1f} K")
print(f"ambient conductance Ga         = {Ga * 1e6:.2f} uS")
print(f"cooling coefficient Gamma      = {Gamma * 1e6:.2f} uW/K")
print(f"film thickness                 = {thickness * 1e9:.0f} nm")
print(f"device side                    = {side * 1e9:.0f} nm")
print(f"relative permittivity          = {permittivity:.0f}")
print(f"thermal conductivity           = {kappa:.1f} W/(m K)")
print(f"rough transition temperature   = {transition_temperature:.0f} K")
print("LINEARIZED LAW")
print(f"k T0                           = {k * T0 / q:.5f} eV")
print(f"eps = k T0 / Ea                = {eps:.5f}")
print(f"temperature rise k T0^2 / Ea   = {rise_law:.3f} K")
print(f"threshold voltage squared      = {V_law**2:.4f} V^2")
print(f"threshold voltage              = {V_law:.4f} V")
print(f"numerical maximum, same model  = {V_lin:.4f} V")
print(f"threshold current              = {I_law * 1e6:.3f} uA")
print(f"threshold power                = {P_law * 1e6:.3f} uW")
print(f"true exponent at that rise     = {1 / (1 + eps):.4f}")
print("FULL ARRHENIUS MODEL")
print(f"threshold temperature          = {T_full:.2f} K")
print(f"temperature rise               = {T_full - T0:.2f} K")
print(f"threshold voltage              = {V_full:.4f} V")
print(f"ratio to linearized law        = {V_full / V_law:.4f}")
print(f"series 1 + eps/2 + 5 eps^2/8   = {1 + eps / 2 + 5 * eps**2 / 8:.4f}")
print(f"threshold current              = {I_full * 1e6:.3f} uA")
print(f"threshold power                = {P_full * 1e6:.3f} uW")
print(f"smallest Ea with turnover      = {4 * k * T0 / q:.4f} eV")
print(f"settled T at 0.99 threshold    = {T_settled:.2f} K")
print(f"delay to 3 T0, 1% above        = {delays[0]:.2f} C/Gamma")
print(f"delay to 3 T0, 10% above       = {delays[1]:.2f} C/Gamma")
print("NEGLECTED EFFECTS")
print(f"field at full ohmic threshold  = {field / 1e8:.4f} MV/cm")
print(f"barrier lowering at that field = {lowering / q:.4f} eV")
print(f"field-assisted threshold       = {V_field:.4f} V")
print(f"its temperature                = {T_field:.2f} K")
print(f"ratio to full ohmic threshold  = {V_field / V_full:.4f}")
print(f"lead resistance                = {lead_resistance / 1e3:.1f} kOhm")
print(f"source voltage with leads      = {V_source:.4f} V")
print(f"warm ambient                   = {warm_ambient:.0f} K")
print(f"conductance at warm ambient    = {Ga_warm * 1e6:.2f} uS")
print(f"warm threshold, law            = {V_warm_law:.4f} V")
print(f"warm threshold, full Arrhenius = {V_warm_full:.4f} V")
print(f"temperature drop inside film   = {inner_drop:.3f} K")
print(f"lateral healing length         = {healing_length * 1e9:.1f} nm")
print("all good")
```

It prints:

```
INPUTS (rough, round values)
activation energy Ea           = 0.250 eV
ambient temperature T0         = 300.0 K
ambient conductance Ga         = 10.00 uS
cooling coefficient Gamma      = 1.00 uW/K
film thickness                 = 50 nm
device side                    = 500 nm
relative permittivity          = 45
thermal conductivity           = 1.0 W/(m K)
rough transition temperature   = 1100 K
LINEARIZED LAW
k T0                           = 0.02585 eV
eps = k T0 / Ea                = 0.10341
temperature rise k T0^2 / Ea   = 31.022 K
threshold voltage squared      = 1.1413 V^2
threshold voltage              = 1.0683 V
numerical maximum, same model  = 1.0683 V
threshold current              = 29.039 uA
threshold power                = 31.022 uW
true exponent at that rise     = 0.9063
FULL ARRHENIUS MODEL
threshold temperature          = 339.80 K
temperature rise               = 39.80 K
threshold voltage              = 1.1324 V
ratio to linearized law        = 1.0600
series 1 + eps/2 + 5 eps^2/8   = 1.0584
threshold current              = 35.147 uA
threshold power                = 39.800 uW
smallest Ea with turnover      = 0.1034 eV
settled T at 0.99 threshold    = 331.50 K
delay to 3 T0, 1% above        = 32.49 C/Gamma
delay to 3 T0, 10% above       = 7.98 C/Gamma
NEGLECTED EFFECTS
field at full ohmic threshold  = 0.2265 MV/cm
barrier lowering at that field = 0.0538 eV
field-assisted threshold       = 0.5888 V
its temperature                = 349.98 K
ratio to full ohmic threshold  = 0.5200
lead resistance                = 1.0 kOhm
source voltage with leads      = 1.1691 V
warm ambient                   = 358 K
conductance at warm ambient    = 47.91 uS
warm threshold, law            = 0.5824 V
warm threshold, full Arrhenius = 0.6256 V
temperature drop inside film   = 0.995 K
lateral healing length         = 111.8 nm
all good
```
